\section*{Image-force lowering of a planar metal–semiconductor barrier by two routes}

\section{An electron leaving the metal}

A reverse-biased rectifying contact on a wide-gap semiconductor holds a strong electric field next to the metal. An electron that has just crossed into the semiconductor is pushed onward by this field. It also repels the electrons of the metal, leaves a positive charge on the metal surface, and is pulled back by that charge. The pull is strong near the interface and weak far away, while the push changes slowly. Somewhere between, the two forces balance, and there lies the top of the barrier. How far from the metal is this point, and how high is the barrier there?

Let the metal fill $x<0$ and the semiconductor $x>0$, with a sharp, planar interface. The metal is a perfect conductor, the electron a classical point charge, and the semiconductor a uniform linear dielectric. Screening by other mobile carriers is neglected. Hartree atomic units are used, so the electron has charge $-1$ and Gauss's law in a medium of relative permittivity $\varepsilon$ reads $\nabla\cdot(\varepsilon\mathbf E)=4\pi\rho$.

Energies are measured from the metal Fermi level. Without the image force, the conduction-band edge starts at $\Phi_B$ and, near the interface, falls linearly:
\begin{equation}
V_b(x)=\Phi_B-Fx,\qquad F>0 .
\label{eq:band}
\end{equation}
Here $F$ is the size of the force driving the electron into the semiconductor. The electric field itself points toward the metal, because the electron is negative.

Two permittivities can enter. The static value $\varepsilon_s$ fixes the field of the depletion layer. The value $\varepsilon_i$ describes the polarization that can follow the electron as it passes. For slow passage $\varepsilon_i=\varepsilon_s$. If the lattice is too slow to follow, $\varepsilon_i$ is smaller. The result to be derived twice is
\begin{equation}
x_0=\frac{1}{2\sqrt{\varepsilon_iF}},\qquad
\Delta_0=\sqrt{\frac{F}{\varepsilon_i}}=2Fx_0 ,
\label{eq:result}
\end{equation}
where $x_0$ is the position of the maximum, inside the semiconductor, and $\Delta_0$ is its depth below $\Phi_B$.

\section{First derivation: force and work}

\subsection{The induced potential}

Place a unit positive charge at $x=s$ and resolve its potential into waves of wave number $k$ parallel to the interface. Each amplitude $u(x)$ obeys
\begin{equation}
u''-k^2u=-\frac{4\pi}{\varepsilon_i}\,\delta(x-s),\qquad u(0)=0 .
\end{equation}
The boundary condition says that the metal surface stays at constant potential, taken as zero. Without the metal, the decaying solution is $Ae^{-k|x-s|}$. Its slope jumps by $-2kA$ at $x=s$, and the equation requires a jump of $-4\pi/\varepsilon_i$, so $A=2\pi/(\varepsilon_ik)$. To satisfy $u(0)=0$ we add a source-free solution that decays into the semiconductor:
\begin{equation}
u(x)=\frac{2\pi}{\varepsilon_ik}\left[e^{-k|x-s|}-e^{-k(x+s)}\right].
\end{equation}
The second term comes from the charge induced on the metal. On the line through the charge normal to the interface, the inverse transform is $\int d^2k/(2\pi)^2=\int_0^\infty k\,dk/(2\pi)$, which gives
\begin{equation}
w(x,s)=-\frac{1}{\varepsilon_i}\int_0^\infty e^{-k(x+s)}\,dk
=-\frac{1}{\varepsilon_i(x+s)} .
\label{eq:induced}
\end{equation}
This is the potential of an opposite charge at $-s$, the image charge. For an electron both the source and the charge acted upon are $-1$. Their product is $+1$, so $w(x,s)$ is also the potential energy of an electron at $x$ in the potential induced by an electron at $s$.

\subsection{From force to energy}

The force at a given moment is found with the induced charge held as it is. We therefore differentiate with respect to $x$ at fixed $s$, and then put $s=x$:
\begin{equation}
f(x)=-\left.\frac{\partial w}{\partial x}\right|_{s=x}
=-\left.\frac{1}{\varepsilon_i(x+s)^2}\right|_{s=x}
=-\frac{1}{4\varepsilon_ix^2}.
\end{equation}
The minus sign means attraction to the metal. The image energy $U$ is zero deep in the semiconductor and satisfies $U'=-f$, so
\begin{equation}
U(x)=\int_x^\infty f(x')\,dx'
=-\frac{1}{4\varepsilon_i}\int_x^\infty\frac{dx'}{x'^2}
=-\frac{1}{4\varepsilon_ix}.
\label{eq:U}
\end{equation}
The interaction with the final induced charge is $w(x,x)=-1/(2\varepsilon_ix)$, twice as large. The factor one half arises because the induced charge moves with the electron: at each earlier, more distant position the image was also farther away, and the force weaker, than if the image had waited at its final place.

\subsection{The top of the barrier}

By linearity the forces add, and the total potential energy is
\begin{equation}
V(x)=\Phi_B-Fx-\frac{1}{4\varepsilon_ix}.
\label{eq:V}
\end{equation}
Its derivatives are
\begin{equation}
V'(x)=-F+\frac{1}{4\varepsilon_ix^2},\qquad
V''(x)=-\frac{1}{2\varepsilon_ix^3}<0 .
\end{equation}
Setting $V'=0$ gives $x^2=1/(4\varepsilon_iF)$, whose positive root is $x_0$ of Eq.~\eqref{eq:result}. Since $V''$ is negative for all $x>0$, this is the single maximum. At $x_0$ the force balance reads $1/(4\varepsilon_ix_0^2)=F$. Multiplying by $x_0$ shows that the image term has size $Fx_0$, the same as the field term. Each supplies half of the lowering, and
\begin{equation}
\Delta_0=Fx_0+Fx_0=2Fx_0=\frac{2F}{2\sqrt{\varepsilon_iF}}
=\sqrt{\frac{F}{\varepsilon_i}} .
\end{equation}

As $F\to0$ the top moves to infinity and the lowering vanishes. If the field pushes the electron toward the metal instead, $F<0$, then $V'>0$ everywhere and there is no interior maximum.

\section{Second derivation: field energy}

\subsection{Half of a symmetric field}

The same energy can be found without a force, by counting the energy stored in the electric field. To keep it finite, spread the electron's charge uniformly over a small spherical shell of radius $a<x$. Add a mirror shell of charge $+1$ centred at $-x$, and let $\mathbf E_1$ and $\mathbf E_2$ be the fields the two shells would have in an unbounded medium $\varepsilon_i$. By symmetry their potentials cancel on the plane $x=0$. In the semiconductor, $\mathbf E_e=\mathbf E_1+\mathbf E_2$ therefore has the right source and the right boundary value, and so it is the electron's field there. Inside the metal the true field is zero.

The stored energy is an integral over the semiconductor alone. Reflection in the plane leaves $|\mathbf E_1+\mathbf E_2|^2$ unchanged, so this integral is half of the integral over all space:
\begin{equation}
U_e=\frac{\varepsilon_i}{8\pi}\int_{x>0}|\mathbf E_e|^2d^3r
=\frac12\,\frac{\varepsilon_i}{8\pi}\int_{\text{all}}
\left(E_1^2+E_2^2+2\,\mathbf E_1\cdot\mathbf E_2\right)d^3r .
\end{equation}
Each of the first two terms gives the self-energy $S$ of one shell, which does not depend on $x$. The cross term is the interaction of two separate shells of charges $-1$ and $+1$ whose centres are $2x$ apart, namely $-1/(2\varepsilon_ix)$. Hence
\begin{equation}
U_e=\frac12\left(2S-\frac{1}{2\varepsilon_ix}\right)
=S-\frac{1}{4\varepsilon_ix}.
\label{eq:Ue}
\end{equation}
An electron deep in the semiconductor also has self-energy $S$, which is already part of the band edge. Subtracting it leaves Eq.~\eqref{eq:U}. Here the factor one half appears because the field fills half of space.

\subsection{The depletion field}

The depletion field $\mathbf E_0=-\nabla\phi_0$ was present before the electron arrived, and the total energy contains a cross term between $\mathbf E_0$ and $\mathbf E_e$. Choose $\phi_0=0$ on the metal. Integration by parts gives
\begin{equation}
\frac{\varepsilon_i}{4\pi}\int_{x>0}\mathbf E_0\cdot\mathbf E_e\,d^3r
=\int_{x>0}\phi_0\,\rho_e\,d^3r=-\phi_0(x),
\end{equation}
where $\rho_e$ is the electron's charge density and the last step takes $\phi_0$ linear across the shell. The surface term on the metal vanishes because $\phi_0=0$ there. The distant one vanishes because the field of the electron and its image falls as the inverse cube of distance, faster than the area grows, while $\phi_0$ stays bounded. With $\phi_0=Fx$ near the interface, the cross term is $-Fx$, as in Eq.~\eqref{eq:band}. If the lattice is too slow to follow the electron, its frozen polarization counts among the fixed sources of $\mathbf E_0$, and the argument is unchanged.

\subsection{The maximum without calculus}

The lowering at a point $x$ is a sum of two positive terms, which can be written as a square plus a remainder:
\begin{equation}
\Phi_B-V(x)=Fx+\frac{1}{4\varepsilon_ix}
=\left(\sqrt{Fx}-\frac{1}{2\sqrt{\varepsilon_ix}}\right)^2
+\sqrt{\frac{F}{\varepsilon_i}} .
\label{eq:square}
\end{equation}
The product removed from the square is $2\sqrt{Fx}/(2\sqrt{\varepsilon_ix})=\sqrt{F/\varepsilon_i}$, which the last term restores. The square is never negative, so $V$ cannot exceed $\Phi_B-\sqrt{F/\varepsilon_i}$. It reaches this value when the square vanishes, at $Fx=1/(4\varepsilon_ix)$, that is, at $x=x_0$. Both parts of Eq.~\eqref{eq:result} follow together.

\section{What each derivation assumes}

Both routes assume that the polarization of the semiconductor and the charge on the metal are in step with the electron at each position. The force route needs this so that the force depends on position alone. The energy route needs it so that no energy is lost on the way, and it also uses the quadratic energy density of a linear medium.

They differ in how they use the metal. The mirror argument requires a vanishing field for $x<0$. The force route does not. Suppose that a dielectric of permittivity $\varepsilon_2$ replaced the metal. For $0<x<s$ the amplitude is then $Ae^{-ks}(e^{kx}-re^{-kx})$, and for $x<0$ it is $Be^{kx}$. Continuity of $u$ gives $B=Ae^{-ks}(1-r)$, and continuity of $\varepsilon u'$ gives $\varepsilon_i(1+r)=\varepsilon_2(1-r)$ after division by the common factor $kAe^{-ks}$. Therefore
\begin{equation}
r=\frac{\varepsilon_2-\varepsilon_i}{\varepsilon_2+\varepsilon_i},\qquad
U(x)=-\frac{r}{4\varepsilon_ix}.
\end{equation}
The perfect conductor is the limit $\varepsilon_2\to\infty$, where $r=1$.

The last steps differ too. Completing the square relies on a constant $F$. Setting the derivative to zero works for any smooth band profile, and it is the method needed when the field varies.

Neither route repairs the model at short range. As $x\to0$, Eq.~\eqref{eq:V} falls without limit, whereas a real metal screens over a finite depth and has atomic structure. Seen from far away, a screening charge of finite depth acts as if it lay on a single plane $x=d$, the effective image plane. Take $\varepsilon_i=\varepsilon_s$ and a metal that responds linearly. The charge that ends the depletion field then has the same effective depth, so the field term is counted from the same plane. With $y=x-d$,
\begin{equation}
V=\Phi_B-Fy-\frac{1}{4\varepsilon_iy},
\end{equation}
where $\Phi_B$ is the barrier at zero field. The maximum moves to $x_0+d$, while the lowering remains $\Delta_0$. This holds as long as $x_0$ is much larger than $|d|$. The shift can be much larger than the screening length $\lambda$ of the metal. If the metal's background permittivity is 1, the field just inside it is $\varepsilon_i$ times that in the semiconductor. The potential drop in the metal then equals that of an extra semiconductor layer of thickness $\varepsilon_i\lambda$, so $d=-\varepsilon_i\lambda$.

\section{The field of a depletion layer}

\subsection{Field and width}

Let the donor density $N$ be uniform and the layer fully depleted up to $x=W$. The donors are positive, so the electron's band energy obeys $V_b''=4\pi N/\varepsilon_s$. The field vanishes at $W$, hence
\begin{equation}
V_b'(x)=-\frac{4\pi N}{\varepsilon_s}(W-x),\qquad
V_b(x)=\Phi_B-Fx+\frac{Fx^2}{2W},\qquad
F=\frac{4\pi NW}{\varepsilon_s}.
\end{equation}
The total band bending is $\psi=\Phi_B-V_b(W)=FW/2=2\pi NW^2/\varepsilon_s$. Solving for $W$, and then for $F$, gives
\begin{equation}
W=\sqrt{\frac{\varepsilon_s\psi}{2\pi N}},\qquad
F=\frac{2\psi}{W}=\sqrt{\frac{8\pi N\psi}{\varepsilon_s}},\qquad
\Delta_0=\left(\frac{8\pi N\psi}{\varepsilon_s\varepsilon_i^2}\right)^{1/4}.
\end{equation}
The lowering grows as the fourth root of the band bending.

\subsection{Correction for the falling field}

With the full profile, and with $F=1/(4\varepsilon_ix_0^2)$,
\begin{equation}
V'(x)=-F\left(1-\frac xW\right)+\frac{1}{4\varepsilon_ix^2}
=\frac{F}{x^2}\left[x_0^2-x^2\left(1-\frac xW\right)\right].
\label{eq:full}
\end{equation}
Let $t=x_0/W$ and $x=x_0y$. The bracket vanishes when $y^2(1-ty)=1$. Inserting $y=1+ct$ and keeping first order gives $1+2ct-t=1$, so $c=1/2$. The lowering is
\begin{equation}
\Delta=Fx_0\left(y+\frac1y-\frac{ty^2}{2}\right)
=Fx_0\left(2-\frac t2+O(t^2)\right),
\end{equation}
because $y+1/y$ differs from 2 at second order. Therefore
\begin{equation}
x_m=x_0\left(1+\frac t2+O(t^2)\right),\qquad
\Delta=\Delta_0\left(1-\frac t4+O(t^2)\right).
\label{eq:corr}
\end{equation}
The falling field moves the top outward and reduces the lowering.

\subsection{When there is no top}

The function $x^2(1-x/W)$ has derivative $x(2-3x/W)$. It rises to $4W^2/27$ at $x=2W/3$ and then falls. If $x_0^2$ is smaller than this peak, the bracket in Eq.~\eqref{eq:full} goes from positive to negative and back, giving a maximum followed by a minimum. If $x_0^2$ is larger, $V'$ is positive throughout. An interior top thus requires
\begin{equation}
\frac{x_0}{W}<\frac{2}{3\sqrt3}\approx0.385 .
\end{equation}

\section{A worked contact}

Take round model parameters: $\varepsilon_s=10$, $N=10^{-7}$ bohr$^{-3}$, $\Phi_B=0.042$ hartree, and $\psi=0.04$ hartree at zero bias. Case A has $\varepsilon_i=10$. Cases B and C add reverse bias, and case D returns to zero bias with $\varepsilon_i=5$. Using the static value in A to C suits a semiconductor whose lattice adds little to the permittivity. In a strongly polar one, a thermal electron crosses the roughly 16 bohr to the top in about 10 fs or less, shorter than a typical lattice period, and a smaller $\varepsilon_i$, as in D, is the better choice. The mean donor spacing, $N^{-1/3}=215$ bohr, is also much larger than this distance, so the uniform density describes an average barrier, and the real one varies from place to place. For case A,
\begin{align}
F&=\sqrt{\frac{8\pi\times10^{-7}\times0.04}{10}}
=1.003\times10^{-4}\ \text{hartree/bohr},\\
x_0&=\frac{1}{2\sqrt{10\times1.003\times10^{-4}}}=15.8\ \text{bohr},\\
\Delta_0&=\sqrt{\frac{1.003\times10^{-4}}{10}}=0.00317\ \text{hartree}.
\end{align}
The depletion width is 798 bohr, so $t=0.0198$. Equation~\eqref{eq:corr} predicts a shift of the top by $+1.0\%$ and a change of the lowering by $-0.5\%$. The maximum located numerically on the full profile lies at 15.95 bohr (0.84 nm), with a lowering of 0.00315 hartree (0.086 eV), in agreement. This tests the expansion within the fully depleted model. The mobile electrons near $x=W$, neglected here, can change the lowering by a similar amount.

The table lists the numerical maxima. Here $\psi$ and $\Delta$ are in hartree, $x_m$ is in bohr, and $g$ is the emission factor explained below.

\begin{center}
\begin{tabular}{cccccc}
Case & $\psi$ & $\varepsilon_i$ & $x_m$ & $\Delta$ & $g$\\
A & 0.04 & 10 & 15.95 & 0.00315 & 28\\
B & 0.16 & 10 & 11.20 & 0.00447 & 111\\
C & 0.64 & 10 & 7.91 & 0.00633 & 782\\
D & 0.04 & 5 & 22.66 & 0.00445 & 108
\end{tabular}
\end{center}

From A to C the band bending grows sixteenfold. The lowering doubles and the distance halves, as the fourth-root law requires. Cases B and D have the same $F/\varepsilon_i$ and hence the same $\Delta_0$, 0.00448 hartree, but their tops are a factor of two apart because $x_0$ depends on the product $\varepsilon_iF$. The small difference between their values of $\Delta$ comes from the larger $t$ of case D.

The top is broad. In the constant-field profile of case A, $V$ is 0.03883 hartree at $x_0$ and 0.03804 hartree at both $x_0/2$ and $2x_0$. The two outer values agree because the lowering, $Fx_0(y+1/y)$, is unchanged when $y$ is replaced by $1/y$.

The limit $t=0.385$ is remote here. At fixed $N$ and permittivities, $x_0\propto\psi^{-1/4}$ and $W\propto\psi^{1/2}$, so $t\propto\psi^{-3/4}$. Reaching the limit from case A would need $\psi=0.04\,(0.0198/0.385)^{4/3}\approx0.0008$ hartree. This is below the thermal energy at 300 K, 0.00095 hartree, where full depletion is no longer a sound assumption.

\subsection{Effect on thermionic emission}

Consider electrons leaving the metal, with parabolic bands of equal isotropic mass on both sides. Let all those with normal energy above the top $V_m$ cross, and none below. With $\tau=k_BT$, summing the Fermi occupation over transverse energy gives a supply proportional to
\begin{equation}
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t)/\tau}}=\tau\ln\left(1+e^{-E/\tau}\right)
\approx\tau e^{-E/\tau}\qquad(E\gg\tau).
\end{equation}
Integration over $E>V_m$ makes the one-way flux proportional to $e^{-V_m/\tau}$. Lowering the top by $\Delta$ multiplies it by $g=e^{\Delta/\tau}$. In case A, $g=e^{0.003151/0.00095}\approx28$.

From A to C this one-way flux rises by $782/27.6\approx28$, although $\Phi_B$ is unchanged. This is not a full prediction of leakage, since tunnelling is left out. To judge its size, take a triangular barrier without the image term and an electron of mass $m$ at energy $\delta$ below the top. The supply is larger there by $e^{\delta/\tau}$, while the transmission is about $\exp[-4\sqrt{2m}\,\delta^{3/2}/(3F)]$. Their product is largest at $\delta=F^2/(8m\tau^2)$, where it equals $\exp[F^2/(24m\tau^3)]$. For the free-electron mass, $m=1$, the exponent is about 0.5 in A but 7.8 in C. Tunnelling thus cannot be neglected in A and dominates in C, and a smaller mass strengthens it. The factor $g$ therefore describes only the flux over the top. It overstates the gain in total emission, because without the image force many electrons already tunnel through the thin tip of the barrier. Without the image term, the band edge in case A stays above the metal Fermi level throughout the layer, because $\psi<\Phi_B$. Under sufficient reverse bias it crosses that level. Setting $V_b=0$ in the full profile, with $F=2\psi/W$, gives $(1-x/W)^2=1-\Phi_B/\psi$, so the barrier at the Fermi level has thickness $W(1-\sqrt{1-\Phi_B/\psi})$. This is about 230 bohr in B and 110 bohr in C, so the omission becomes more serious with bias. The position of the image plane also matters more: a shift of $d=1$ bohr changes the distance of the top from the interface by $1/15.8\approx6\%$ in A and by $1/7.9\approx13\%$ in C. If $d=-\varepsilon_i\lambda$ with $\varepsilon_i=10$, a screening length of only 0.1 bohr gives a shift of this size. For $\lambda$ near 1 bohr, $|d|$ is comparable to $x_0$ and the image-plane description fails in these cases. At 0.42 nm from the metal, the top in case C is within a few atomic spacings of the interface, where a sharp plane and a bulk permittivity are at the edge of their use. The numerical output gives the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
IMAGE ENERGY CHECK
distance from metal = 10.0 bohr
interaction with induced charge = -0.005000 hartree
work from infinity = -0.002500 hartree
image force = -2.500010e-04 hartree/bohr
MODEL
static permittivity = 10.0 (relative)
donor density = 1.0e-07 bohr^-3
barrier without image force = 0.0420 hartree
temperature = 300 K
thermal energy = 9.500435e-04 hartree
critical x0/W = 0.3849 (dimensionless)
CASE A: image permittivity = 10.0 (relative)
  bending = 0.04, reverse bias energy = 0.00 hartree
  F = 1.00265e-04 hartree/bohr; W = 797.88 bohr
  constant field: x0 = 15.7905 bohr; lowering = 0.003166 hartree
  x0/W = 0.01979 (dimensionless)
  numerical top: x = 15.9507 bohr = 0.8441 nm
  numerical lowering = 0.003151 hartree = 0.0857 eV
  emission factor = 27.56 (dimensionless)
CASE B: image permittivity = 10.0 (relative)
  bending = 0.16, reverse bias energy = 0.12 hartree
  F = 2.00530e-04 hartree/bohr; W = 1595.77 bohr
  constant field: x0 = 11.1655 bohr; lowering = 0.004478 hartree
  x0/W = 0.00700 (dimensionless)
  numerical top: x = 11.2050 bohr = 0.5929 nm
  numerical lowering = 0.004470 hartree = 0.1216 eV
  emission factor = 110.53 (dimensionless)
CASE C: image permittivity = 10.0 (relative)
  bending = 0.64, reverse bias energy = 0.60 hartree
  F = 4.01061e-04 hartree/bohr; W = 3191.54 bohr
  constant field: x0 = 7.8952 bohr; lowering = 0.006333 hartree
  x0/W = 0.00247 (dimensionless)
  numerical top: x = 7.9050 bohr = 0.4183 nm
  numerical lowering = 0.006329 hartree = 0.1722 eV
  emission factor = 781.97 (dimensionless)
CASE D: image permittivity = 5.0 (relative)
  bending = 0.04, reverse bias energy = 0.00 hartree
  F = 1.00265e-04 hartree/bohr; W = 797.88 bohr
  constant field: x0 = 22.3311 bohr; lowering = 0.004478 hartree
  x0/W = 0.02799 (dimensionless)
  numerical top: x = 22.6550 bohr = 1.1989 nm
  numerical lowering = 0.004446 hartree = 0.1210 eV
  emission factor = 107.78 (dimensionless)
BARRIER SHAPE, CASE A, CONSTANT FIELD
  x = 7.8952 bohr: image -0.003166, field -0.000792, V 0.038042 hartree
  x = 15.7905 bohr: image -0.001583, field -0.001583, V 0.038834 hartree
  x = 31.5809 bohr: image -0.000792, field -0.003166, V 0.038042 hartree
\end{verbatim}
